**Quadratic onset of the ballistic collector current**

At zero temperature, with transverse momentum conserved and an energy-independent base and interface factor $R$, the program tests $I_c/I_t=(R\mu\kappa/2)u^2$ for small $u=eV-\Phi>0$. Here $\mu$ is the semiconductor mass over the free mass, $\Phi$ the Schottky barrier, and $\kappa$ the inverse of the tunnel integral divided by the gap transmission at the tip Fermi level. It asserts that an explicit sum over tip wavevectors agrees with the flux $m^*u^2/(4\pi^2\hbar^3)$ within 0.5% for mass ratios 0.067 and 1.5; the printed ratios are both 1.00004. It also asserts the first correction due to the energy dependence of the gap transmission, and the leading law under constant-current feedback. Between 1 and 2 meV above threshold the computed power is 1.9985, against 0.9983 for the collected integral at fixed gap when every electron above the barrier is accepted. Further assertions cover the WKB exponent, the thermal formulas, and the limiting power 5/2 as $u\to0$ for an ideal abrupt interface. For the gold-like base on n-GaAs the coefficient is 19.9 pA/eV² at a tunnel current of 1 nA, and the full integral lies 9% below the law at $u=0.10$ eV. The output also sizes neglected effects, among them interface reflection, tunnelling through the Schottky barrier, temperature and image forces.

## Numerical verification

```python
# Result under test: at T = 0, with transverse momentum conserved and an
# energy-independent interface factor R, the ballistic collector current obeys
#     I_c / I_t = (R * mu * kappa / 2) * u**2     for small u = e V - Phi > 0.
# mu = semiconductor mass / free mass, Phi = Schottky barrier,
# kappa = D_F / J_t, D_F = gap transmission at the tip Fermi level,
# J_t = integral of gap transmission over all tunnelling states.
# w = depth of the normal energy below the tip Fermi level.
# Energies in eV and lengths in nm, unless a comment says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy, digamma, expit

barrier = 0.9
mu = 0.067
work = 5.0
fermi = 5.5
gap0 = 1.0
base_factor = 0.1
tunnel_current_fA = 1.0e6
gap_energy = 1.42
l_valley = 0.29
doping_cm3 = 1.0e16
band_bending = 0.8
eps_r = 12.9
u_ex = 0.1

# sqrt(2 m)/hbar in 1/(nm sqrt(eV))
c0 = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
nodes, weights = np.polynomial.legendre.leggauss(200)


def gauss(func, low, high):
    x = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    return 0.5 * (high - low) * np.sum(weights * func(x))


def log_trans(w, volt, gap):
    """WKB log transmission of the trapezoidal vacuum barrier."""
    return -(4 * c0 * gap / (3 * volt)) * (
        (work + w) ** 1.5 - (work + w - volt) ** 1.5)


def decay_energy(volt, gap):
    return volt / (2 * c0 * gap * (np.sqrt(work) - np.sqrt(work - volt)))


def relative_trans(w, volt, gap):
    return np.exp(log_trans(w, volt, gap) - log_trans(0.0, volt, gap))


def window_integral(volt, gap, window):
    """Integral of D/D_F over states within 'window' of the tip Fermi level."""
    def func(w):
        return relative_trans(w, volt, gap) * np.minimum(w, window)
    return gauss(func, 0, window) + gauss(func, window, fermi)


def collected_integral(volt, gap):
    """Same weight, but only states that can propagate in the semiconductor."""
    u = volt - barrier

    def func(nx):
        transverse = np.minimum(mu * nx / (1 - mu), u - nx)
        return relative_trans(u - nx, volt, gap) * transverse
    split = u * (1 - mu)
    return gauss(func, 0, split) + gauss(func, split, u)


def log_current(volt, gap):
    return log_trans(0.0, volt, gap) + np.log(window_integral(volt, gap, volt))


reference = log_current(barrier, gap0)


def feedback_gap(volt):
    return brentq(lambda s: log_current(volt, s) - reference, 0.7, 1.5,
                  xtol=1e-12)


def full_fraction(u):
    volt = barrier + u
    gap = feedback_gap(volt)
    return base_factor * collected_integral(volt, gap) / window_integral(
        volt, gap, volt)


# Test: explicit sum over tip wavevectors (hbar = free mass = 1) against the
# flux m* u^2/(4 pi^2), and against the sqrt-weighted flux.
def wavevector_sum(mass, u, ef, power):
    num = 160
    kt_max = np.sqrt(2 * mass * u)
    kz_min = np.sqrt(2 * (ef - u - mass * u))
    kz_max = np.sqrt(2 * ef)
    step_t, step_z = kt_max / num, (kz_max - kz_min) / num
    side = (np.arange(num) + 0.5) * step_t
    kz = kz_min + (np.arange(num) + 0.5) * step_z
    kt2 = side[:, None] ** 2 + side[None, :] ** 2
    total = 0.0
    for k in kz:
        energy = 0.5 * (kt2 + k * k)
        normal = energy - (ef - u) - kt2 / (2 * mass)
        allowed = (energy < ef) & (normal > 0)
        total += k * np.sum(normal[allowed] ** power)
    return 2 / (2 * np.pi) ** 3 * total * 4 * step_t ** 2 * step_z


hartree = const.physical_constants["Hartree energy in eV"][0]
u_au, ef_au = u_ex / hartree, fermi / hartree
sum_ratios = []
for mass in (mu, 1.5):
    flux = wavevector_sum(mass, u_au, ef_au, 0.0)
    sum_ratios.append(flux / (mass * u_au ** 2 / (4 * np.pi ** 2)))
    assert abs(sum_ratios[-1] - 1) < 5e-3
    flux = wavevector_sum(mass, u_au, ef_au, 0.5)
    expected = mass / (2 * np.pi ** 2) * 4 / 15 * u_au ** 2.5
    assert abs(flux / expected - 1) < 5e-3

# Test: closed WKB exponent and its slope against direct quadrature.
def wkb_quad(w):
    return -2 * c0 * gap0 * quad(
        lambda x: np.sqrt(work + w - barrier * x), 0, 1)[0]


assert abs(wkb_quad(0.3) - log_trans(0.3, barrier, gap0)) < 1e-8
slope = -(wkb_quad(1e-3) - wkb_quad(-1e-3)) / 2e-3
e0 = decay_energy(barrier, gap0)
assert abs(slope * e0 - 1) < 1e-5

# Test: exponential estimate of the tunnel integral in its thick-gap regime,
# for a wide and for a narrow energy window.
for volt in (barrier, 0.03):
    e_thick = decay_energy(volt, 10.0)
    estimate = e_thick ** 2 * (1 - np.exp(-volt / e_thick))
    assert abs(window_integral(volt, 10.0, volt) / estimate - 1) < 0.03

# Test: first correction to the quadratic law at fixed gap.
u_small = 0.005
volt = barrier + u_small
deficit = 1 - collected_integral(volt, gap0) / (mu * u_small ** 2 / 2)
predicted = (1 + mu) * u_small / (3 * decay_energy(volt, gap0))
assert abs(deficit / predicted - 1) < 0.02

# Test: the law itself, with constant-current feedback.
tunnel_int = window_integral(barrier, gap0, barrier)
kappa = 1 / tunnel_int
coefficient = base_factor * mu * kappa / 2
f1, f2 = full_fraction(1e-3), full_fraction(2e-3)
power_conserved = np.log(f2 / f1) / np.log(2)
assert abs(power_conserved - 2) < 0.01
assert abs(f1 / (coefficient * 1e-6) - 1) < 0.01

# Test: accepting every electron above the barrier gives a linear onset.
g1 = window_integral(barrier + 1e-3, gap0, 1e-3)
g2 = window_integral(barrier + 2e-3, gap0, 2e-3)
power_open = np.log(g2 / g1) / np.log(2)
assert abs(power_open - 1) < 0.01


# Thermal smearing of the tip occupation.
def thermal_area(u, kt):
    top = max(u, 0) + 40 * kt
    points = [u] if u > 0 else None
    return quad(lambda e: e * expit((u - e) / kt), 0, top,
                points=points, epsabs=1e-13, limit=200)[0]


kt77, kt300 = (const.k * t / const.e for t in (77.0, 300.0))
sommerfeld = u_ex ** 2 / 2 + np.pi ** 2 * kt77 ** 2 / 6
assert abs(thermal_area(u_ex, kt77) / sommerfeld - 1) < 1e-5
assert abs(thermal_area(0, kt300) / (np.pi ** 2 * kt300 ** 2 / 12) - 1) < 1e-5
heat77 = thermal_area(u_ex, kt77) / (u_ex ** 2 / 2)
heat300 = thermal_area(u_ex, kt300) / (u_ex ** 2 / 2)

# Quantum transmission of an abrupt metal-semiconductor interface.
metal_energy = fermi + barrier


def step_trans(n):
    speed_ratio = np.sqrt(n / (mu * metal_energy))
    return 4 * speed_ratio / (1 + speed_ratio) ** 2


def airy_scale(field):
    return (field ** 2 / (c0 ** 2 * mu)) ** (1 / 3)


def field_trans(n, field):
    """Exact transmission into a linearly falling band edge."""
    scale = airy_scale(field)
    ai, aip, bi, bip = airy(-n / scale)
    log_slope = -(bip + 1j * aip) / (bi + 1j * ai) * field / scale
    q = log_slope / (1j * mu)
    k = c0 * np.sqrt(metal_energy)
    return 4 * k * q.real / np.abs(k + q) ** 2


def step_area(u):
    # substitution n = t^2 removes the square-root end point
    return gauss(lambda t: 2 * t * (u - t * t) * step_trans(t * t),
                 0, np.sqrt(u))


def step_slope(u):
    return gauss(lambda t: 2 * t * step_trans(t * t), 0, np.sqrt(u))


assert abs(field_trans(u_ex, 1e-5) / step_trans(u_ex) - 1) < 1e-3
tiny = 1e-7
assert abs(tiny * step_slope(tiny) / step_area(tiny) - 2.5) < 0.01
limit = 16 / 15 * tiny ** 2.5 / np.sqrt(mu * metal_energy)
assert abs(step_area(tiny) / limit - 1) < 0.01
power_step = u_ex * step_slope(u_ex) / step_area(u_ex)

field = 1e-9 * np.sqrt(2 * const.e * doping_cm3 * 1e6 * band_bending
                       / (eps_r * const.epsilon_0))
low = -8 * airy_scale(field)
area = sum(gauss(lambda n: (u_ex - n) * field_trans(n, field), a, b)
           for a, b in ((low, 0), (0, u_ex)))
area_slope = sum(gauss(lambda n: field_trans(n, field), a, b)
                 for a, b in ((low, 0), (0, u_ex)))
power_field = u_ex * area_slope / area
shift_step = u_ex * (1 - 2 / power_step)
shift_field = u_ex * (1 - 2 / power_field)
z = np.linspace(0.1, 30, 30000)
image_lowering = -np.max(-field * z - coulomb / (4 * eps_r * z))

# Image force of both metal faces in the vacuum gap.
x = (np.arange(4000) + 0.5) / 4000
image = coulomb / (4 * gap0) * (2 * np.euler_gamma + digamma(x)
                                + digamma(1 - x))
profile = work - barrier * x + image


def log_trans_image(w):
    height = np.maximum(profile[None, :] + np.atleast_1d(w)[:, None], 0)
    return -2 * c0 * gap0 * np.mean(np.sqrt(height), axis=1)


log_f_image = log_trans_image(0.0)[0]


def image_weight(w):
    return np.exp(log_trans_image(w) - log_f_image) * np.minimum(w, barrier)


kappa_image = 1 / (gauss(image_weight, 0, barrier)
                   + gauss(image_weight, barrier, fermi))

# Nonparabolic band: k^2/(2 m*) = e (1 + alpha e).
alpha = (1 - mu) ** 2 / gap_energy
nonparabolic = quad(lambda e: e * (1 + alpha * e), 0, u_ex)[0] / (u_ex**2 / 2)

# Worked example and straight-line fit to the square root of the current.
excess = np.array([0.02, 0.05, 0.10, 0.15, 0.20])
assert excess.max() < l_valley
full = np.array([full_fraction(u) for u in excess]) * tunnel_current_fA
law = coefficient * excess ** 2 * tunnel_current_fA
line = np.polyfit(excess[1:], np.sqrt(full[1:]), 1)
fit_shift = -line[1] / line[0]

print(f"Schottky barrier: {barrier:.2f} eV")
print(f"mass ratio mu: {mu:.3f}")
print(f"work function of tip and base: {work:.1f} eV")
print(f"Fermi energy of tip and base: {fermi:.1f} eV")
print(f"vacuum gap at threshold: {gap0:.2f} nm")
print(f"tunnel current: {tunnel_current_fA * 1e-6:.1f} nA")
print(f"base and interface factor R: {base_factor:.2f}")
print(f"k-sum / flux formula, mu=0.067: {sum_ratios[0]:.5f}")
print(f"k-sum / flux formula, mu=1.5: {sum_ratios[1]:.5f}")
print(f"ln D_F at threshold: {log_trans(0.0, barrier, gap0):.3f}")
print(f"decay energy E0 at threshold: {e0:.4f} eV")
print(f"tunnel integral J_t/D_F: {tunnel_int:.4f} eV^2")
print("exponential estimate of J_t/D_F: "
      f"{e0**2 * (1 - np.exp(-barrier / e0)):.4f} eV^2")
print(f"kappa: {kappa:.3f} eV^-2")
print(f"coefficient R mu kappa/2: {coefficient:.5f} eV^-2")
print(f"coefficient at 1 nA: {coefficient*tunnel_current_fA/1e3:.3f} pA/eV^2")
print(f"power from 1 to 2 meV, conserved: {power_conserved:.4f}")
print(f"power from 1 to 2 meV, not conserved: {power_open:.4f}")
for u, a, b in zip(excess, law, full):
    print(f"V={barrier+u:.2f} V, u={u:.2f} eV, "
          f"gap={feedback_gap(barrier+u):.4f} nm: "
          f"law {a:.2f} fA, full {b:.2f} fA, full/law {b/a:.4f}")
print(f"fit to sqrt(I_c), u=0.05-0.20 eV, shift: {fit_shift*1e3:.2f} meV")
print("Neglected effects, at u = 0.10 eV where u enters:")
print(f"kT at 77 K, 300 K: {kt77*1e3:.2f}, {kt300*1e3:.2f} meV")
print(f"thermal factor at 77 K, 300 K, constant D: {heat77:.4f}, {heat300:.4f}")
print(f"abrupt step transmission at n=0.10 eV: {step_trans(u_ex):.4f}")
print(f"abrupt step, constant D: local power {power_step:.3f}, "
      f"tangent threshold shift {shift_step*1e3:.1f} meV")
print(f"doping {doping_cm3:.1e} cm^-3, bending {band_bending:.1f} eV, "
      f"permittivity {eps_r:.1f}")
print(f"interface field: {field*10:.4f} MV/cm")
print(f"step with field, constant D: local power {power_field:.3f}, "
      f"tangent threshold shift {shift_field*1e3:.1f} meV")
print(f"step with field: area/(u^2/2) = {area/(u_ex**2/2):.4f}")
print(f"Schottky image lowering: {image_lowering*1e3:.1f} meV")
print(f"WKB kappa with vacuum image force: {kappa_image:.3f} eV^-2")
print(f"band gap {gap_energy:.2f} eV, nonparabolicity {alpha:.3f} eV^-1")
print(f"nonparabolic factor: {nonparabolic:.4f}")
print(f"L valley onset above threshold (rough input): {l_valley:.2f} eV")
print("OK")
```

It prints:

```
Schottky barrier: 0.90 eV
mass ratio mu: 0.067
work function of tip and base: 5.0 eV
Fermi energy of tip and base: 5.5 eV
vacuum gap at threshold: 1.00 nm
tunnel current: 1.0 nA
base and interface factor R: 0.10
k-sum / flux formula, mu=0.067: 1.00004
k-sum / flux formula, mu=1.5: 1.00004
ln D_F at threshold: -21.847
decay energy E0 at threshold: 0.4158 eV
tunnel integral J_t/D_F: 0.1681 eV^2
exponential estimate of J_t/D_F: 0.1531 eV^2
kappa: 5.948 eV^-2
coefficient R mu kappa/2: 0.01993 eV^-2
coefficient at 1 nA: 19.925 pA/eV^2
power from 1 to 2 meV, conserved: 1.9985
power from 1 to 2 meV, not conserved: 0.9983
V=0.92 V, u=0.02 eV, gap=1.0013 nm: law 7.97 fA, full 7.81 fA, full/law 0.9802
V=0.95 V, u=0.05 eV, gap=1.0031 nm: law 49.81 fA, full 47.42 fA, full/law 0.9520
V=1.00 V, u=0.10 eV, gap=1.0062 nm: law 199.25 fA, full 181.03 fA, full/law 0.9085
V=1.05 V, u=0.15 eV, gap=1.0092 nm: law 448.32 fA, full 389.57 fA, full/law 0.8690
V=1.10 V, u=0.20 eV, gap=1.0121 nm: law 797.02 fA, full 663.71 fA, full/law 0.8327
fit to sqrt(I_c), u=0.05-0.20 eV, shift: -5.82 meV
Neglected effects, at u = 0.10 eV where u enters:
kT at 77 K, 300 K: 6.64, 25.85 meV
thermal factor at 77 K, 300 K, constant D: 1.0145, 1.2171
abrupt step transmission at n=0.10 eV: 0.8784
abrupt step, constant D: local power 2.281, tangent threshold shift 12.3 meV
doping 1.0e+16 cm^-3, bending 0.8 eV, permittivity 12.9
interface field: 0.0474 MV/cm
step with field, constant D: local power 1.869, tangent threshold shift -7.0 meV
step with field: area/(u^2/2) = 0.8842
Schottky image lowering: 23.0 meV
WKB kappa with vacuum image force: 7.889 eV^-2
band gap 1.42 eV, nonparabolicity 0.613 eV^-1
nonparabolic factor: 1.0409
L valley onset above threshold (rough input): 0.29 eV
OK
```
